# How much oxygen can O2 carry across a pore under chromia?

**Question.** A chromia scale grows on chromium near 1000 °C, and a flat pore has opened between metal and oxide. Oxide is later found on the metal floor of the pore. Could it have formed from O$_2$ released by the oxide wall above and flying across the gap? How large is that supply, and how does it scale with temperature, with the oxygen pressure at the wall and with the stability of the oxide?

**Answer.** The supply is fixed by the oxygen pressure in the pore, the rate at which gas at that pressure strikes a surface, and the number of atoms in an oxide layer. I first take both faces at Cr/Cr$_2$O$_3$ equilibrium, and then ask how far the wall can depart from it. The thermochemical inputs are rough, rounded values.

### The oxygen pressure

The reaction is $2\mathrm{Cr}+\tfrac32\mathrm{O_2}=\mathrm{Cr_2O_3}$, with standard free energy $\Delta G$ per mole of oxide and standard pressure $p_0=1$ bar. Consider a closed box of volume $V$ holding $N$ moles of O$_2$ in all, of which $n$ remain as gas. The other $N-n$ moles have formed $\tfrac23(N-n)$ moles of oxide. Measured from the pure metal and from O$_2$ at $p_0$, the free energy is

$$F(n)=nRT\left[\ln\frac{nRT}{Vp_0}-1\right]+\tfrac23(N-n)\Delta G .$$

Differentiating the bracketed term gives the logarithm, minus one, plus one from the logarithm's own derivative. Hence

$$\frac{dF}{dn}=RT\ln\frac{p}{p_0}-\tfrac23\Delta G=0,\qquad p_{\rm eq}=p_0\,e^{2\Delta G/(3RT)} .$$

The second derivative, $RT/n$, is positive, so this is a minimum. With $\Delta G=-1120+0.260\,T$ in kJ/mol and $T=1273.15$ K,

$$\Delta G=-789.0\ \text{kJ/mol},\qquad p_{\rm eq}=2.6\times10^{-17}\ \text{Pa}=2.6\times10^{-22}\ \text{bar}.$$

A pore of 1 µm$^3$ then holds on average $1.5\times10^{-15}$ molecules. It is nearly always empty of O$_2$, and the pressure has meaning as an average over long times or many pores.

### The rate of impingement

Let $x$ point towards the floor. In a Maxwell gas of number density $\nu=p/kT$, molecules of mass $m$ arrive at the rate

$$J=\nu\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v_x\,e^{-mv_x^2/2kT}\,dv_x
=\nu\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=\frac{p}{\sqrt{2\pi mkT}} .$$

For O$_2$ at $p_{\rm eq}$ this is 34 molecules per cm$^2$ per second, or $1.08\times10^{9}$ per cm$^2$ in a year of 365 days. A floor of 1 µm$^2$ is struck about eleven times a year.

I define a monolayer (ML) as one close-packed oxygen plane of Cr$_2$O$_3$ (0001). The hexagonal cell, with $a=0.496$ nm, has three O atoms per plane, so the areal density is

$$N_{\rm ML}=\frac{3}{a^2\sqrt3/2}=1.41\times10^{15}\ \text{cm}^{-2}.$$

Each molecule brings two atoms. If every one sticks, the supply is

$$\frac{2\times1.08\times10^{9}}{1.41\times10^{15}}\approx1.5\times10^{-6}\ \text{ML per year},$$

or one monolayer in about 650,000 years.

### Why this is an upper bound

Suppose that the wall and floor have sticking probabilities $s_1$ and $s_2$, and that $J_1\ge J_2$ are the impingement rates of gas in equilibrium with each. In equilibrium a face absorbs $s_iJ_i$, so it must also emit $s_iJ_i$. I assume that this emission is unchanged when the opposite face differs.

A molecule emitted by the wall is absorbed by the floor on first arrival with probability $s_2$. Otherwise it must be reflected by both faces before it tries again, with probability $q=(1-s_1)(1-s_2)$. Summing all attempts gives the forward transfer $s_1s_2J_1(1+q+q^2+\dots)=s_1s_2J_1/(1-q)$. The reverse transfer has $J_2$ in place of $J_1$. Since $1-q=s_1+s_2-s_1s_2$,

$$J_{\rm net}=\frac{s_1s_2(J_1-J_2)}{s_1+s_2-s_1s_2}=\frac{J_1-J_2}{1/s_1+1/s_2-1}\le J_1 .$$

The denominator is at least one because neither probability exceeds one. Imperfect sticking therefore lowers the supply, and so do collisions with other gas, which turn some molecules back. If both faces are at the same equilibrium, the net supply is zero.

### Scaling with temperature and stability

Write $\Delta G=\Delta H-T\Delta S$ with $\Delta H=-1120$ kJ/mol. Then

$$\ln J=\frac{2\Delta H}{3RT}-\tfrac12\ln T+\text{const},\qquad
-R\,\frac{d\ln J}{d(1/T)}=-\tfrac23\Delta H-\tfrac12RT .$$

The last term arises because $-\tfrac12\ln T=\tfrac12\ln(1/T)$. The apparent activation energy is about 741 kJ/mol. The bound is accordingly $9\times10^{-8}$ ML per year at 950 °C and $2\times10^{-5}$ at 1050 °C. With the same linear $\Delta G$, O$_2$ alone would reach one monolayer per year near 1300 °C.

An error $\delta$ in $\Delta G$ multiplies the supply by $e^{2\delta/(3RT)}$. For $\delta=+20$ kJ/mol the factor is 3.5, which gives $5\times10^{-6}$ ML per year. Such an error does not rescue the mechanism.

Oxide stability matters far more. For $2\mathrm{Ni}+\mathrm{O_2}=2\mathrm{NiO}$ the pressure is $p_0e^{2\Delta G/RT}$, with $\Delta G$ now per mole of NiO. At the same temperature, the rough value $\Delta G=-234+0.085\,T$ kJ/mol gives $4.8\times10^{-6}$ Pa, about $2\times10^{11}$ times the chromia value. The same impingement bound then allows about 70 µm of NiO per year. The obstacle under chromia is thus the low equilibrium pressure, not the pore itself.

### Oxygen atoms outnumber the molecules

At such low pressures dissociation cannot be ignored. Equilibrium for $\mathrm{O_2}=2\mathrm{O}$ requires $2\mu_{\rm O}=\mu_{\rm O_2}$. With $\mu=-kT\ln(q/N)$ for $N$ particles of partition function $q$, this means $N_{\rm O}^2/N_{\rm O_2}=q_{\rm O}^2/q_{\rm O_2}$. Using $N=pV/kT$ and taking the dissociation energy $D_0$ out of the partition functions,

$$\frac{p_{\rm O}^2}{p_{\rm O_2}}=kT\,\frac{(q_{\rm O}/V)^2}{q_{\rm O_2}/V}\,e^{-D_0/kT}.$$

Each $q/V$ is $(2\pi mkT/h^2)^{3/2}$ times an internal factor. For the atom this factor is $5+3e^{-\epsilon_1/kT}+e^{-\epsilon_2/kT}$, with levels at 158.3 and 227.0 cm$^{-1}$. For the molecule it is $3\,(kT/2B)/(1-e^{-\epsilon_v/kT})$, where the 3 is the spin degeneracy and the 2 is the symmetry number. The inputs are $B=1.438$ cm$^{-1}$, $\epsilon_v=1556$ cm$^{-1}$ and $D_0=5.117$ eV.

The free energy of forming one mole of O from $\tfrac12$O$_2$ comes out as 169.8 kJ/mol. Room-temperature data give a separate estimate: an enthalpy of 249.2 kJ/mol, entropies of 161.1 (O) and 205.1 (O$_2$) J/(mol K), and mean heat capacities of 21.1 and 33.3 J/(mol K). Carried to 1000 °C, they give 170.8 kJ/mol.

The atomic pressure is $1.75\times10^{-13}$ Pa, some 6600 times that of O$_2$. Atoms are lighter, which raises their flux by $\sqrt2$, but each brings one oxygen instead of two. Their supply is therefore larger by $6600\sqrt2/2\approx4700$, which gives at most $7\times10^{-3}$ ML per year. Atomic oxygen is the better carrier, yet with these inputs it too needs more than a century per monolayer at 1000 °C. At 1050 °C the time falls to about 15 years.

### Can the wall rise above equilibrium?

If the wall's oxygen pressure is $r\,p_{\rm eq}$, the O$_2$ supply grows as $r$ and the atomic supply as $\sqrt r$. Atoms dominate until $\sqrt r\approx4700$, or $r\approx2\times10^7$. Counting these two carriers only, the floor receives

- one monolayer per year at $r=1.8\times10^4$, mostly as atoms;
- 1 µm per year (about 4400 monolayers) at $r=2.6\times10^9$, a pressure of $7\times10^{-8}$ Pa, mostly as molecules.

By O$_2$ alone, one monolayer per year needs $r=6.5\times10^5$.

Whether $r$ can become so large depends on chromium. The scale above the pore consumes chromium as it grows outward, and a wall starved of chromium becomes richer in oxygen. But bare chromium on the floor evaporates. With a sublimation free energy of $395-0.145\,T$ kJ/mol, its vapour pressure is $2.3\times10^{-4}$ Pa and its largest flux is $J_{\rm Cr}=2.4\times10^{14}$ cm$^{-2}$ s$^{-1}$.

To find the demand, take a 3 µm scale obeying $x^2=2k_pt$ with $k_p=10^{-13}$ cm$^2$/s. Then $dx/dt=k_p/x=3.3\times10^{-10}$ cm/s. Chromia contains $6.2\times10^{22}$ O atoms per cm$^3$ and two thirds as many Cr atoms, so growth uses

$$J_{\rm need}=\tfrac23(6.2\times10^{22})(3.3\times10^{-10})\approx1.4\times10^{13}\ \text{cm}^{-2}\,\text{s}^{-1}.$$

Let vapour meet the whole demand, with unit evaporation and condensation coefficients and no gas collisions in the pore. The return flux from the wall is proportional to its chromium activity $a_w$, so $J_{\rm Cr}(a_{\rm floor}-a_w)=J_{\rm need}$ and

$$a_w=a_{\rm floor}-\frac{J_{\rm need}}{J_{\rm Cr}}=1-0.058=0.942 .$$

Chromia at the wall requires $2\ln a_w+\tfrac32\ln(p_{\rm O_2}/p_0)=\Delta G/RT$. Subtracting the same relation at $a=1$ gives $r=a_w^{-4/3}=1.08$. In this model, with these inputs, the chromium vapour holds the wall within about 8% of the equilibrium oxygen pressure. An error of 20 kJ/mol in the sublimation free energy would put $r$ anywhere between about 1.01 and 1.9. Collisions with other gas in the pore would slow the vapour and raise $r$. Take an inert gas such as argon at 1 bar, with an assumed diffusion coefficient of 2 cm$^2$/s for chromium vapour. Adding the resistance to diffusion to that of the two faces gives $r$ of about 1.2 for a gap of 1 µm and about 3 for 10 µm. Beyond about 18 µm the vapour can no longer meet the assumed demand, and this estimate of $r$ fails. Nitrogen at 1 bar would be a different case, because it can turn the bare chromium into nitride.

### Oxide vapours

Molecules CrO$_n$ can also carry oxygen. Their pressure is proportional to $a\,p_{\rm O_2}^{n/2}$. On chromia $a\propto p_{\rm O_2}^{-3/4}$, so

$$p_{{\rm CrO}_n}\propto p_{\rm O_2}^{\,n/2-3/4}.$$

For CrO the exponent is $-\tfrac14$: its pressure is lower at the oxygen-rich wall, and it diffuses from floor to wall. It cannot bring oxygen in; it carries oxygen out. With $r=1.08$ and a rough formation free energy of $+45$ kJ/mol for CrO gas, the net outward flow is of order 10 ML per year, more than the net inflow by O$_2$, O and CrO$_2$ at that $r$, which is at most about 0.03 ML per year. This outward flow assumes a floor held at Cr/Cr$_2$O$_3$ equilibrium, which needs oxide there to lose. With these carriers alone a bare floor would instead settle about 4% below $p_{\rm eq}$, where oxide does not form. An error of 20 kJ/mol in the free energy of CrO changes the flow by a factor of about 7, which leaves this comparison of net flows intact. At much larger $r$ the outward flow levels off at several hundred ML per year with the same free energy, if gas collisions are absent. The threshold of one monolayer per year found above is therefore a supply by O$_2$ and O alone, not a net gain of oxygen. For CrO$_2$ the exponent is $+\tfrac14$ and the direction is inward.

The formation free energy of CrO$_2$ gas is uncertain. A rough range from $-100$ to $-150$ kJ/mol gives a one-way supply between 0.01 and 1.4 ML per year, so the upper end exceeds a monolayer. The net supply is smaller, because the wall pressure exceeds the floor pressure by only 2% when $r=1.08$. It lies between $2\times10^{-4}$ and $3\times10^{-2}$ ML per year. CrO$_3$ is also driven inward, but its amount is not estimated here.

### A carrier that would suffice

Suppose that the pore contains a little hydrogen. From $\mathrm{H_2}+\tfrac12\mathrm{O_2}=\mathrm{H_2O}$, the ratio of steam to hydrogen in equilibrium with a face is

$$\rho=\frac{p_{\rm H_2O}}{p_{\rm H_2}}=K_w\sqrt{\frac{p_{\rm O_2}}{p_0}},\qquad K_w=e^{-\Delta G_w/RT}.$$

With $\Delta G_w=-247.5+0.0558\,T$ kJ/mol, the floor has $\rho_f=2.8\times10^{-4}$. Steam is scarce, but vastly more plentiful than O$_2$ at any appreciable hydrogen pressure.

Let each face turn the arriving gas into its own equilibrium mixture. It emits steam at rate $w_i$ and hydrogen at rate $h_i$, with $w_i=\rho_i g h_i$ and $g=\sqrt{m_{\rm H_2}/m_{\rm H_2O}}$, since flux varies as $p/\sqrt m$. No net flow of hydrogen means $w_1+h_1=w_2+h_2=\Phi$. Eliminating $h_i$ gives

$$w_i=\Phi\,\frac{\rho_i g}{1+\rho_i g}\approx\Phi\rho_i g .$$

To leading order in $\rho$, $\Phi=p_{\rm H_2}/\sqrt{2\pi m_{\rm H_2}kT}$. The factor $g$ replaces the hydrogen mass by that of steam, and the net oxygen flux is

$$w_1-w_2=\frac{p_{\rm H_2}(\rho_w-\rho_f)}{\sqrt{2\pi m_{\rm H_2O}kT}} .$$

For $r=1.08$, $\rho_w-\rho_f=\rho_f(\sqrt r-1)\approx1.1\times10^{-5}$. Growth of 1 µm per year needs $2.0\times10^{11}$ O atoms per cm$^2$ per second, which requires $p_{\rm H_2}\approx0.01$ Pa, or $10^{-7}$ bar. This is an order of magnitude: an error of 20 kJ/mol in the sublimation free energy of chromium, acting through $r$, moves it between about 0.001 and 0.07 Pa. For an assumed collision diameter of 0.36 nm, the mean free path of hydrogen is then about 3 m, and that of steam in hydrogen a little less than half as long, so a 1 µm pore is practically free of gas collisions. At 1 bar the value for hydrogen is about 0.3 µm. Collisions then matter, and the supply no longer rises in proportion to pressure.

This shows that a trace of hydrogen could suffice if the surface reactions are fast. It does not show that hydrogen is the carrier in a given scale. CO/CO$_2$, diffusion along the pore walls and gas entering through cracks remain candidates.

### Beside a real scale

The thickness and parabolic constant are rough values in the range of chromia scales; real constants vary widely with alloy and atmosphere. The demand for chromium goes as $k_p/x$, and the margin is only a factor of about 17. For a 3 µm scale, $r$ reaches about 3 at $k_p\approx10^{-12}$ cm$^2$/s, and the vapour can no longer meet the demand above about $1.7\times10^{-12}$ cm$^2$/s (about $10^{-11}$ g$^2$ cm$^{-4}$ s$^{-1}$ in weight-gain units). With the assumed $k_p$, the same happens for a scale thinner than about 0.17 µm. Beyond these limits the estimate of $r$ fails. Another assumption easily broken is the bare floor of pure chromium. For an alloy with chromium activity 0.2, and the same scale growth, the collision-free model gives $a_w=0.2-0.058=0.142$ and $r=13.5$. The bound for O$_2$ and O together, which leaves out the oxide vapours, rises to about 0.03 ML per year, still well below one. The margin here is only a factor of about 3.5: the estimate fails for $k_p$ above about $3.5\times10^{-13}$ cm$^2$/s at 3 µm, or for a scale thinner than about 0.9 µm with the assumed $k_p$. With the inert gas considered above at 1 bar, however, the vapour fails to meet the demand once the gap exceeds about 3 µm, and this bound no longer applies.

A continuous oxide film on the floor is more serious. It can choke the chromium vapour and let $r$ climb towards the thresholds above. The same caution applies to a pore high in the scale, near the outer gas, where the oxygen pressure is not set by the metal.

The inference is therefore conditional. If, at 1000 °C, the floor gained a monolayer per year or more while the wall stayed below $6.5\times10^5$ times the equilibrium pressure, O$_2$ crossing the pore cannot have supplied all of it, and another carrier was at work. The limit depends strongly on temperature: it is about $10^7$ at 950 °C and $5\times10^4$ at 1050 °C. It also rests on the rough $\Delta G$ of chromia, and an error of 20 kJ/mol there shifts it by a factor of about 3.5. In the collision-free model above, with a bare floor of pure chromium and the assumed scale growth, the wall stays below the 1000 °C limit by more than five orders of magnitude. The main values are in the numerical output below.

## Values computed for the example and the checks

```
temperature: 1273.15 K
dG chromia per mol Cr2O3: -789.0 kJ/mol
O2 equilibrium pressure: 2.63e-17 Pa = 2.63e-22 bar
O2 molecules in 1 um^3 pore, mean: 1.50e-15
O2 impingement flux: 34.4 1/(cm2 s)
O2 molecules striking per year: 1.08e+09 1/cm2
O atoms in one monolayer: 1.408e+15 1/cm2
thickness of one O layer: 0.2265 nm
O density of chromia: 6.217e+22 1/cm3
O2 supply, upper bound: 1.54e-06 ML/year
years for one monolayer by O2: 6.50e+05 years
O2 supply at 950 C: 8.78e-08 ML/year
O2 supply at 1000 C: 1.54e-06 ML/year
O2 supply at 1050 C: 2.17e-05 ML/year
O2 supply if dG is 20 kJ/mol higher: 5.42e-06 ML/year
temperature for 1 ML/year by O2 alone: 1301 C
dG of O atom, partition functions: 169.8 kJ/mol
dG of O atom, calorimetric: 170.8 kJ/mol
O atom pressure: 1.75e-13 Pa
pressure ratio O/O2: 6636
O atom flux: 3.22e+05 1/(cm2 s)
O atom supply, upper bound: 7.22e-03 ML/year
source O2 pressure for 1 ML/year (O2+O): 4.77e-13 Pa
  relative to equilibrium: 1.81e+04
source O2 pressure for 1 um/year (O2+O): 6.92e-08 Pa
  relative to equilibrium: 2.63e+09
monolayers in 1 um: 4415
parabolic constant: 1.0e-13 cm2/s
scale thickness: 3.0 um
Cr vapour pressure: 2.33e-04 Pa
Cr vapour flux, largest: 2.39e+14 1/(cm2 s)
Cr flux used by scale growth: 1.38e+13 1/(cm2 s)
wall Cr activity, pure Cr floor: 0.942
wall O2 pressure/equilibrium, pure Cr: 1.083
wall Cr activity, floor activity 0.2: 0.142
wall O2 pressure/equilibrium, 0.2: 13.5
O2+O supply, floor activity 0.2: 2.65e-02 ML/year
CrO1 pressure ratio wall/floor: 0.980
CrO2 pressure ratio wall/floor: 1.020
CrO3 pressure ratio wall/floor: 1.061
CrO2 at dG -100 kJ/mol: gross 1.2e-02, net 2.4e-04 ML/year
CrO2 at dG -150 kJ/mol: gross 1.4e+00, net 2.7e-02 ML/year
O flux for 1 um/year: 1.97e+11 1/(cm2 s)
H2O/H2 ratio at the floor: 2.82e-04
H2 pressure that carries 1 um/year: 9.94e-03 Pa
mean free path at that pressure: 3.07 m
mean free path at 1 bar: 0.31 um
Ni/NiO O2 pressure: 4.78e-06 Pa
NiO growth by O2, upper bound: 72 um/year
```
